# Exchange in a narrowing quantum well: exact, LDA and GGA limits: a numerical check

```python
"""Exchange energy per electron of an electron gas squeezed into a well.

Result under test: at fixed areal density n, as the hard-wall width L -> 0,
  exact exchange -> -4 kF/(3 pi), kF = sqrt(2 pi n)      (finite, 2D value)
  LDA exchange   -> minus infinity as L**(-1/3)
  a GGA diverges if sqrt(s) F(s) -> infinity, and stays bounded if
  sqrt(s) F(s) is bounded (F: enhancement factor, s: reduced gradient).
Energies are in units of C/length, C = e^2/(4 pi eps0 eps_r).
Profile: density = n f(t)/L, t = z/L, f = 2 sin^2(pi t).
lam = (n L^2)**(-1/3) measures the typical reduced gradient.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import gamma, j0, j1
from pyscf.dft import libxc

pi = np.pi
A_X = 0.75 * (3 / pi) ** (1 / 3)
S_FACTOR = 2 * (3 * pi**2) ** (1 / 3)


def gauss(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


def panels(a, b, number, count):
    edges = np.linspace(a, b, number + 1)
    parts = [gauss(p, q, count) for p, q in zip(edges[:-1], edges[1:])]
    return (np.concatenate([p[0] for p in parts]),
            np.concatenate([p[1] for p in parts]))


def profile(t):
    return 2 * np.sin(pi * t) ** 2


# ---------- exact exchange ----------
def form_factor(a):
    bracket = (3 * a + 8 * pi**2 / a
               + 32 * pi**4 * np.expm1(-a) / (a**2 * (a**2 + 4 * pi**2)))
    return bracket / (a**2 + 4 * pi**2)


def exchange_from_form(n, form_of_q):
    kf = np.sqrt(2 * pi * n)
    x, w = gauss(0, 1, 200)
    lens = np.arccos(x) - x * np.sqrt(1 - x**2)
    return -2 * kf / pi * np.sum(w * lens * form_of_q(2 * kf * x))


def exact_exchange(n, L):
    return exchange_from_form(n, lambda q: form_factor(q * L))


def exchange_2d(n):
    return -4 * np.sqrt(2 * pi * n) / (3 * pi)


def profile_average(kernel):
    """Average of kernel(|t-t'|) over the profile, by double quadrature."""
    t, w = gauss(0, 1, 60)
    inner = t[:, None] * t[None, :]
    values = profile(inner) * kernel(t[:, None] - inner)
    return 2 * np.sum(w * t * profile(t) * (values @ w))


def exchange_real_space(n, L):
    """Exchange-hole integral over in-plane distance."""
    kf = np.sqrt(2 * pi * n)
    x_max = 200.0
    x, w = panels(0, x_max, 200, 10)
    r = x / (kf * L)
    y01, wy = gauss(0, 1, 60)
    t01, wt = gauss(0, 1, 20)
    y_top = np.arcsinh(1 / r)
    gap = r[:, None] * np.sinh(y_top[:, None] * y01)
    t = (1 - gap)[:, :, None] * t01
    pair = 2 * (1 - gap) * ((profile(t) * profile(t + gap[:, :, None])) @ wt)
    coulomb = y_top * (pair @ wy) / L
    tail = kf / (2 * pi * x_max**2)
    return -np.sum(w * j1(x) ** 2 / x * coulomb) - tail


for a in (0.05, 1.0, 8.0):
    direct = profile_average(lambda d: np.exp(-a * d))
    assert abs(direct - form_factor(a)) < 1e-10
mean_gap = 1 / 3 - 5 / (4 * pi**2)
assert abs(profile_average(lambda d: d) - mean_gap) < 1e-12

# density matrix of the filled Fermi disc, two spins, from its definition
k, wk = gauss(0, 1.3, 80)
for distance in (0.4, 3.0, 11.0):
    summed = np.sum(wk * k * j0(k * distance)) / pi
    assert abs(summed - 1.3 * j1(1.3 * distance) / (pi * distance)) < 1e-12

# tolerance set by the averaged oscillating tail of the distance integral
for n, L in ((0.3, 1.0), (0.02, 3.0), (1.0, 1.5)):
    real_space = exchange_real_space(n, L)
    momentum = exact_exchange(n, L)
    assert abs(real_space / momentum - 1) < 1e-4
    rise = momentum - exchange_2d(n)
    assert 0 < rise < pi / 2 * mean_gap * n * L
small_L = 1e-3
slope = (exact_exchange(1.0, small_L) - exchange_2d(1.0)) / small_L
assert abs(slope / (pi / 2 * mean_gap) - 1) < 1e-3


# ---------- semilocal exchange, evaluated by libxc ----------
def exc(name, density, gradient):
    if name == "LDA":
        return libxc.eval_xc("LDA,", density)[0]
    zero = np.zeros_like(density)
    rho = np.array([density, zero, zero, gradient])
    return libxc.eval_xc(name + ",", rho)[0]


# logarithmic mesh in distance u from the midplane, where s vanishes
log_u, w_log = panels(np.log(1e-14), np.log(0.5), 45, 16)
u = np.exp(log_u)
w_u = 2 * w_log * u
f_u = 2 * np.cos(pi * u) ** 2
df_u = 2 * pi * np.sin(2 * pi * u)
sigma_u = df_u / (S_FACTOR * f_u ** (4 / 3))


def semilocal(name, n, L):
    return np.sum(w_u * f_u * exc(name, n * f_u / L, n * df_u / L**2))


def width(lam, n=1.0):
    return lam**-1.5 / np.sqrt(n)


lda_coef = A_X * 2 ** (4 / 3) * gamma(11 / 6) / (np.sqrt(pi) * gamma(7 / 3))
for n, L in ((0.1, 2.0), (0.1, 0.01), (2.0, 0.3)):
    formula = -lda_coef * (n / L) ** (1 / 3)
    assert abs(semilocal("LDA", n, L) / formula - 1) < 1e-6

# PBE: bounded enhancement factor, hence a larger coefficient of the same law
pbe_ratio = (semilocal("PBE", 1.0, width(1e6))
             / semilocal("LDA", 1.0, width(1e6)))
assert abs(pbe_ratio - 1.804) < 1e-4


# B88: 2/(3 L |e|) must grow as ln(lam) with unit slope
def b88_inverse(lam):
    return -2 / (3 * width(lam) * semilocal("B88", 1.0, width(lam)))


b88_slope = (b88_inverse(1e10) - b88_inverse(1e6)) / np.log(1e4)
assert abs(b88_slope - 1) < 0.02

# PW91: only the midplane survives; energy vanishes as lam**(-1/2)
log_s, w_s = panels(np.log(1e-8), np.log(1e8), 60, 16)
s = np.exp(log_s)
one = np.ones_like(s)
F_pw91 = exc("PW91", one, S_FACTOR * s) / exc("LDA", one, 0 * s)
area_F = np.sum(w_s * s * F_pw91)
sigma_slope = 4 * pi**2 / (S_FACTOR * 2 ** (4 / 3))
pw91_coef = A_X * 2 ** (4 / 3) * 2 * area_F / sigma_slope
lam = 1e7
pw91_ratio = -semilocal("PW91", 1.0, width(lam)) * np.sqrt(lam) / pw91_coef
assert abs(pw91_ratio - 1) < 1e-2
lam_scan = np.geomspace(0.3, 1e5, 400)
pw91_scan = np.array([-semilocal("PW91", 1.0, width(v)) for v in lam_scan])
peak = int(np.argmax(pw91_scan))
assert 0 < peak < len(lam_scan) - 1

# borderline trial factor F = (1+s^2)^(-1/4): finite limit in closed form
beta_part = gamma(9 / 4) * gamma(1 / 4) / (gamma(5 / 2) * pi * np.sqrt(2))
trial_limit = A_X * np.sqrt(S_FACTOR) * 4 / np.sqrt(2 * pi) * beta_part
lam = 1e8
trial_F = (1 + (lam * sigma_u) ** 2) ** -0.25
trial = A_X * np.sqrt(lam) * np.sum(w_u * f_u ** (4 / 3) * trial_F)
assert abs(trial / trial_limit - 1) < 1e-3
coef_2d = -exchange_2d(1.0)
assert abs(trial_limit / coef_2d - 1) > 0.1


# ---------- subbands and Hartree mixing in the hard-wall well ----------
def box_states(strength):
    """Box states (energy unit hbar^2/(m L^2)) with scaled Hartree term."""
    count = 400
    h = 1 / (count + 1)
    t = h * np.arange(1, count + 1)
    hartree = 2 * pi * t - 4 * pi * (t**2 / 2
                                     + np.cos(2 * pi * t) / (4 * pi**2))
    levels, states = eigh_tridiagonal(
        1 / h**2 + strength * hartree, np.full(count - 1, -0.5 / h**2),
        select="i", select_range=(0, 1))
    third = np.sqrt(2 * h) * np.sin(3 * pi * t)
    return levels, abs(states[:, 0] @ third)


levels, _ = box_states(0.0)
n_L2_max = 3 * pi / 2
assert abs((levels[1] - levels[0]) / (pi * n_L2_max) - 1) < 1e-3

# ---------- worked example: rough GaAs/AlGaAs values ----------
mass, eps_r, eps_barrier = 0.067, 13.0, 12.0
barrier, band_gap = 0.30, 1.4            # eV
n_cm2, L0, T0 = 3e11, 10.0, 4.2          # cm^-2, nm, K
n = n_cm2 * 1e-14                        # nm^-2
C = const.e / (4 * pi * const.epsilon_0 * eps_r) * 1e9       # eV nm
kin = const.hbar**2 / (2 * mass * const.m_e * const.e) * 1e18  # eV nm^2
kf = np.sqrt(2 * pi * n)
fermi = kin * kf**2
L_max = np.sqrt(n_L2_max / n)
meV = 1e3 * C
assert L0 < L_max

mix_strength = C * n * L0 / (2 * kin / L0**2)
mix = box_states(mix_strength)[1]
mix_half = box_states(mix_strength / 8)[1]   # same gas, half the width
assert abs(mix / mix_half / 8 - 1) < 0.05


def grid_exchange(p, dp, h, n):
    """Exact, LDA, PBE exchange for any one-subband profile p(z)."""
    pair = np.correlate(p, p, "full") * h**2
    lag = h * np.abs(np.arange(-len(p) + 1, len(p)))
    exact = exchange_from_form(
        n, lambda q: np.array([np.sum(pair * np.exp(-v * lag)) for v in q]))
    local = [h * np.sum(p * exc(name, n * p, n * np.abs(dp)))
             for name in ("LDA", "PBE")]
    return np.array([exact] + local)


def finite_well(L, points=2000):
    k0 = np.sqrt(barrier / kin)
    top = min(k0, pi / L) * (1 - 1e-10)
    k = brentq(lambda v: v * np.tan(v * L / 2) - np.sqrt(k0**2 - v**2),
               1e-9, top)
    kappa = np.sqrt(k0**2 - k**2)
    half = L / 2 + 12 / kappa
    h = 2 * half / points
    z = -half + h * (np.arange(points) + 0.5)
    inside = np.abs(z) < L / 2
    outer = np.cos(k * L / 2) * np.exp(-kappa * (np.abs(z) - L / 2))
    psi = np.where(inside, np.cos(k * z), outer)
    dpsi = np.where(inside, -k * np.sin(k * z), -kappa * np.sign(z) * outer)
    norm = h * np.sum(psi**2)
    p, dp = psi**2 / norm, 2 * psi * dpsi / norm
    leak = h * np.sum(p[~inside])
    return kin * k**2, leak, grid_exchange(p, dp, h, n)


# the grid routine must reproduce the hard-wall results
h = L0 / 2000
t = (np.arange(2000) + 0.5) / 2000
check = grid_exchange(profile(t) / L0, 2 * pi * np.sin(2 * pi * t) / L0**2,
                      h, n)
hard = np.array([exact_exchange(n, L0), semilocal("LDA", n, L0),
                 semilocal("PBE", n, L0)])
assert np.allclose(check, hard, rtol=1e-4)


def thermal_exchange_ratio(theta):
    """2D exchange at kT = theta*EF relative to T = 0 (kF = 1)."""
    mu = 1 + theta * np.log(-np.expm1(-1 / theta))
    k, wk = gauss(0, np.sqrt(1 + 40 * theta), 500)
    occupation = 1 / (1 + np.exp((k**2 - mu) / theta))
    r, wr = gauss(0, min(150, 5 + 8 / theta), 1000)
    matrix = j0(np.outer(r, k)) @ (wk * k * occupation) / pi
    return pi**2 * np.sum(wr * matrix**2) / (4 / (3 * pi))


k0 = np.sqrt(barrier / kin)
k_odd = brentq(lambda v: -v / np.tan(v * L0 / 2) - np.sqrt(k0**2 - v**2),
               pi / L0, min(k0, 2 * pi / L0) * (1 - 1e-10))
ground, leak0, soft = finite_well(L0)
gap = kin * k_odd**2 - ground
assert gap > fermi


def second_subband_ratio(T):
    kT = const.k * T / const.e
    mu = brentq(lambda m: kT * (np.logaddexp(0, m / kT)
                                + np.logaddexp(0, (m - gap) / kT)) - fermi,
                -20 * kT - fermi, 2 * fermi + kT)
    return (np.logaddexp(0, (mu - gap) / kT) / np.logaddexp(0, mu / kT))


theta0 = const.k * T0 / const.e / fermi
theta_room = const.k * 300 / const.e / fermi
thermal0 = thermal_exchange_ratio(theta0)
thermal_room = thermal_exchange_ratio(theta_room)
assert thermal_room < thermal0 < 1 and thermal0 > 0.97

# ---------- output ----------
print("Dimensionless results (energy = -coefficient * C * stated factor)")
print(f"2D exact coefficient, factor sqrt(n): {coef_2d:.5f}")
print(f"LDA coefficient, factor (n/L)^(1/3): {lda_coef:.5f}")
print(f"mean |z-z'|/L in the profile: {mean_gap:.5f}")
print(f"exact first correction / (C n L): {pi / 2 * mean_gap:.5f}")
print(f"PBE/LDA energy ratio at lam=1e6: {pbe_ratio:.5f}")
print(f"B88 slope of 2C/(3L|e|) against ln(lam): {b88_slope:.4f}")
print(f"PW91 integral of F over s: {area_F:.3f}")
print(f"PW91 computed/asymptotic energy at lam=1e7: {pw91_ratio:.5f}")
print(f"PW91 largest coefficient of sqrt(n): {pw91_scan[peak]:.3f}"
      f" at lam = {lam_scan[peak]:.1f}")
print(f"trial s^(-1/2) factor, limit coefficient of sqrt(n): "
      f"{trial_limit:.4f}")
print("Example inputs (rough GaAs/AlGaAs values)")
print(f"mass {mass} m_e, eps_r {eps_r}, barrier {barrier} eV, T {T0} K")
print(f"areal density: {n_cm2:.1e} cm^-2 = {n:.4f} nm^-2")
print(f"C = e^2/(4 pi eps0 eps_r): {C:.5f} eV nm")
print(f"kF: {kf:.5f} nm^-1;  Fermi energy: {1e3 * fermi:.3f} meV")
print(f"largest one-subband hard-wall width: {L_max:.2f} nm")
print(f"2D exact exchange: {meV * exchange_2d(n):.4f} meV")
print(f"PW91 peak width for this density: "
      f"{width(lam_scan[peak], n):.3g} nm")
print("Hard walls: exchange per electron in meV; s = density-weighted mean")
for L in (20.0, 10.0, 5.0, 2.0, 1.0, 0.1, 0.01):
    mean_s = (n * L**2) ** (-1 / 3) * np.sum(w_u * f_u * sigma_u)
    row = [exact_exchange(n, L)] + [semilocal(name, n, L) for name in
                                    ("LDA", "PBE", "B88", "PW91")]
    e = meV * np.array(row)
    print(f"L={L:g} nm s={mean_s:.3g} exact={e[0]:.4f} LDA={e[1]:.4f} "
          f"PBE={e[2]:.4f} B88={e[3]:.4f} PW91={e[4]:.4f}")
print("Finite barriers (same mass in barrier): exchange in meV")
for L in (10.0, 5.0, 2.0, 1.0):
    energy, leak, e = finite_well(L)
    e = meV * e
    print(f"L={L:g} nm level={1e3 * energy:.2f} meV outside={100 * leak:.2f}%"
          f" exact={e[0]:.4f} LDA={e[1]:.4f} PBE={e[2]:.4f}")
print("Neglected effects for the 10 nm well")
change = 100 * (soft / hard - 1)
print(f"finite barrier changes exact, LDA, PBE by: {change[0]:.2f}, "
      f"{change[1]:.2f}, {change[2]:.2f} %")
print(f"subband spacing with finite barrier: {1e3 * gap:.2f} meV")
print(f"kT/EF at {T0} K and 300 K: {theta0:.4f}, {theta_room:.3f}")
print(f"2D exchange at {T0} K and 300 K relative to T=0: "
      f"{thermal0:.4f}, {thermal_room:.4f}")
print(f"second/first subband filling at {T0} K: "
      f"{second_subband_ratio(T0):.1e}; at 300 K: "
      f"{second_subband_ratio(300):.4f}")
print(f"Hartree admixture of third subband, hard walls: "
      f"amplitude {mix:.5f}, probability {mix**2:.2e}")
print(f"nonparabolicity scale, level/gap (gap {band_gap} eV): "
      f"{100 * ground / band_gap:.2f} %")
print(f"image-charge factor (barrier eps_r {eps_barrier}): "
      f"{100 * (eps_r - eps_barrier) / (eps_r + eps_barrier):.2f} %")
print("tests ok")
```

It prints:

```
Dimensionless results (energy = -coefficient * C * stated factor)
2D exact coefficient, factor sqrt(n): 1.06385
LDA coefficient, factor (n/L)^(1/3): 0.82953
mean |z-z'|/L in the profile: 0.20668
exact first correction / (C n L): 0.32466
PBE/LDA energy ratio at lam=1e6: 1.80400
B88 slope of 2C/(3L|e|) against ln(lam): 1.0033
PW91 integral of F over s: 20.606
PW91 computed/asymptotic energy at lam=1e7: 1.00000
PW91 largest coefficient of sqrt(n): 3.626 at lam = 22.9
trial s^(-1/2) factor, limit coefficient of sqrt(n): 2.0390
Example inputs (rough GaAs/AlGaAs values)
mass 0.067 m_e, eps_r 13.0, barrier 0.3 eV, T 4.2 K
areal density: 3.0e+11 cm^-2 = 0.0030 nm^-2
C = e^2/(4 pi eps0 eps_r): 0.11077 eV nm
kF: 0.13729 nm^-1;  Fermi energy: 10.719 meV
largest one-subband hard-wall width: 39.63 nm
2D exact exchange: -6.4543 meV
PW91 peak width for this density: 0.167 nm
Hard walls: exchange per electron in meV; s = density-weighted mean
L=20 nm s=0.724 exact=-4.9025 LDA=-4.8821 PBE=-5.2359 B88=-5.3232 PW91=-5.2304
L=10 nm s=1.15 exact=-5.5522 LDA=-6.1511 PBE=-6.9232 B88=-7.1745 PW91=-6.8810
L=5 nm s=1.83 exact=-5.9631 LDA=-7.7498 PBE=-9.3065 B88=-10.0251 PW91=-9.1337
L=2 nm s=3.36 exact=-6.2467 LDA=-10.5182 PBE=-13.9691 B88=-16.6686 PW91=-13.1364
L=1 nm s=5.34 exact=-6.3485 LDA=-13.2520 PBE=-18.9753 B88=-25.7867 PW91=-16.6264
L=0.1 nm s=24.8 exact=-6.4435 LDA=-28.5507 PBE=-48.1704 B88=-142.5358 PW91=-21.5784
L=0.01 nm s=115 exact=-6.4532 LDA=-61.5105 PBE=-109.2525 B88=-1011.6688 PW91=-13.7789
Finite barriers (same mass in barrier): exchange in meV
L=10 nm level=34.21 meV outside=2.56% exact=-5.3285 LDA=-5.6130 PBE=-6.2098
L=5 nm level=89.63 meV outside=12.00% exact=-5.6371 LDA=-6.3917 PBE=-7.4166
L=2 nm level=204.46 meV outside=48.37% exact=-5.6137 LDA=-6.3860 PBE=-7.8065
L=1 nm level=266.23 meV outside=79.20% exact=-5.2373 LDA=-5.5069 PBE=-6.5384
Neglected effects for the 10 nm well
finite barrier changes exact, LDA, PBE by: -4.03, -8.75, -10.31 %
subband spacing with finite barrier: 98.38 meV
kT/EF at 4.2 K and 300 K: 0.0338, 2.412
2D exchange at 4.2 K and 300 K relative to T=0: 0.9970, 0.4466
second/first subband filling at 4.2 K: 2.2e-107; at 300 K: 0.0273
Hartree admixture of third subband, hard walls: amplitude 0.00295, probability 8.73e-06
nonparabolicity scale, level/gap (gap 1.4 eV): 2.44 %
image-charge factor (barrier eps_r 12.0): 4.00 %
tests ok
```
